# Bath Temperature Nonuniformity and the Thickness of a Timed-Etch Silicon Membrane

## Question

A silicon membrane 20 µm thick is made by etching 500 µm out of a wafer from one side and stopping after a set time. The etch rate has an activation energy of 0.6 eV. The bath is not quite uniform: two places on the wafer differ in temperature by 0.5 K throughout the etch. By how much do the membranes at these two places differ in thickness, and how does the difference scale with the quantities involved?

The bath temperature is needed for an answer. Take 80 °C, or $T=353.15$ K, which is a usual setting for hot potassium hydroxide solution acting on the (100) face of silicon.

## Answer

The difference is about 14 µm, some 70 percent of the intended thickness. If the cooler place ends at 20 µm, the warmer one ends at about 6 µm. Two factors produce this: the rate changes by 2.8 percent, and the membrane is a small remainder of a deep cut, which magnifies that change 25 times.

### The estimate

Let $D=500$ µm be the depth removed at a reference site and $h=20$ µm the thickness left there, so that the wafer starts at $H_0=D+h$. Assume for now that all sites have the same starting thickness, the same crystal face and the same solution, that the silicon surface has the temperature of the bath next to it, and that no etch stop is present. If the surface reaction controls the rate, then

$$R(T)=A\,e^{-E/kT},$$

with $E$ the activation energy, $k$ Boltzmann's constant and $A$ a constant. After a time $t$ the thickness is $H_0-R\,t$. The time is common to all sites, since the whole wafer leaves the bath at once. A small change $dR$ of the rate at one site therefore changes its thickness by

$$dh=-t\,dR=-D\,\frac{dR}{R},$$

where the last step uses $t=D/R$. Dividing by $h$ gives

$$\frac{dh}{h}=-\frac{D}{h}\,\frac{dR}{R}.$$

The magnification is $D/h=500/20=25$.

The relative change of the rate follows from $\ln R=\ln A-E/kT$. Its derivative with respect to temperature is

$$\alpha\equiv\frac{d\ln R}{dT}=\frac{E}{kT^2}=\frac{1}{T}\,\frac{E}{kT}.$$

Here $E/kT=19.72$, so $\alpha=19.72/353.15\ \mathrm{K}=5.58$ percent per kelvin. For a site warmer by $\delta=0.5$ K, the rate rises by $\alpha\delta=2.79$ percent, and the thickness changes by

$$\Delta h\approx-D\alpha\delta=-500\ \text{µm}\times0.0279=-13.96\ \text{µm}.$$

### How it scales

In dimensionless form the result is

$$\frac{\Delta h}{h}\approx-\frac{D}{h}\cdot\frac{E}{kT}\cdot\frac{\delta}{T}.$$

The temperature difference is a small fraction of the absolute temperature, about 0.14 percent. The activation energy multiplies it by about 20, and the ratio of depth to remainder by another 25.

The absolute error $D\alpha\delta$ does not contain $h$. A membrane designed to be 100 µm thick would suffer the same 14 µm for the same removed depth, but that would be 14 percent of it. Starting from a thinner wafer reduces $D$ and the error in proportion.

The constant $A$ has dropped out as well. A slower solution with the same activation energy gives the same error, because the longer etch makes up for the smaller difference in rate. Cooling the bath does not help either: with $D$, $E$ and $\delta$ held fixed, the error varies as $1/T^2$ and grows to 15.7 µm at 60 °C, while at 90 °C it falls to 13.2 µm. The activation energy enters linearly. At 80 °C, values of 0.55 and 0.65 eV give 12.8 and 15.1 µm, so an uncertainty of 0.05 eV moves the answer by a little over 1 µm.

### Is the linear estimate good enough?

The ratio of the two rates can be written without approximation. Since

$$\frac1T-\frac1{T+\delta}=\frac{\delta}{T(T+\delta)},$$

the warmer site ends at

$$h(\delta)=H_0-D\,e^{x},\qquad x=\frac{E\delta}{kT(T+\delta)}=\frac{\alpha\delta}{1+\delta/T}.$$

To second order in $\delta$, $x\approx\alpha\delta-\alpha\delta^2/T$ and $e^x-1\approx x+x^2/2$. Hence

$$e^x-1\approx\alpha\delta+\frac{(\alpha\delta)^2}{2}-\frac{\alpha\delta^2}{T}
=\alpha\delta+\frac{(\alpha\delta)^2}{2}\left(1-\frac{2}{\alpha T}\right).$$

Because $\alpha T=E/kT$, the depth gained at second order is

$$\Delta_2=\frac D2(\alpha\delta)^2\left(1-\frac{2kT}{E}\right)=0.175\ \text{µm}.$$

This is about 1 percent of the linear term. It has the same sign for a warmer and a colder site, since it is even in $\delta$. The full expression gives 5.87 µm for a site 0.5 K warmer than the reference and 33.78 µm for a site 0.5 K colder. The uncertainty of $E$ matters more than this curvature.

### What "0.5 K nonuniformity" means

The estimate above takes 0.5 K as the full difference between two sites. It leaves open which of them is the reference with 20 µm.

- If the coldest site is the reference, the thickness runs from 20 µm down to 5.9 µm.
- If the warmest site is the reference, it runs from 20 µm up to 33.8 µm.
- If the reference lies midway, the sites are at ±0.25 K and end at 13.0 and 26.9 µm.

The spread is close to 14 µm in each case. If the specification means ±0.5 K, the full difference is 1 K, and the membranes run from 5.9 to 33.8 µm, a spread of 27.9 µm.

An error in the temperature of the whole bath is a different matter. At fixed time it shifts all the membranes together by the same $D\alpha\delta$, but it can be removed by measuring the thickness and choosing the stopping time accordingly. A difference between sites cannot be removed by any single stopping time.

### Two inverse questions

How uniform must the bath be for a spread of 1 µm, that is, 5 percent of the membrane? The linear relation gives

$$\delta_{1}=\frac{1\ \text{µm}}{D\alpha}=0.036\ \text{K}.$$

At what difference does the warm site etch through while the reference site reaches 20 µm? Setting $h(\delta)=0$ gives $D\,e^x=D+h$, or $x=\ln(1+h/D)$. With $x=(E/k)\,[1/T-1/(T+\delta)]$ this becomes

$$\frac1{T+\delta}=\frac1T-\frac kE\ln\!\left(1+\frac hD\right),$$

and therefore

$$\delta_{\text{through}}=\frac{T}{1-\dfrac{kT}{E}\ln\!\left(1+\dfrac hD\right)}-T=0.70\ \text{K}.$$

Beyond this difference the formula for $h(\delta)$ becomes negative and loses its meaning: there is a hole. The stated 0.5 K is already about 70 percent of the way there.

### When the temperature difference varies in time

Let the reference site stay at $T$ and let the other site be warmer by $\delta(t')$ at time $t'$. To first order in $\delta$, the extra depth is

$$\int_0^t\left[R(T+\delta(t'))-R(T)\right]dt'\approx R\alpha\int_0^t\delta(t')\,dt'=D\alpha\,\bar\delta,$$

where $\bar\delta$ is the time average and $Rt=D$ was used. Rapid fluctuations about zero thus do little harm, while a small persistent difference does.

A numerical integration shows how well this holds when the bath also drifts. At a rough etch rate of 1 µm/min the etch takes 500 min. Let both sites drift together by up to 1 K with a period of 600 min, and let their difference swing by 80 percent about 0.5 K with a period of 60 min. The average difference up to the stopping time is 0.509 K, for which the linear formula gives $13.96\times0.509/0.5=14.2$ µm. The integration gives 14.4 µm.

The same argument suggests a remedy. Let a warm and a cold position lie at $+\delta$ and $-\delta$ relative to a steady reference site, and let two sites on the wafer exchange these positions halfway through. Each then spends half the time at $+\delta$ and half at $-\delta$, so the two end equally thick. Relative to the reference site, the linear terms cancel and the even term $\Delta_2$ remains. For $\delta=0.5$ K, integration gives an error of 0.175 µm relative to the reference, in place of 14 µm. In a steady bath, the linear terms cancel whenever the time average of each site's difference from the reference is zero, which equal and opposite differences for equal times ensure. A difference that moves with the wafer, such as one caused by its holder, is not cancelled.

### Over what distance does the thickness vary?

Silicon conducts heat well, so the wafer does not follow every detail of the bath temperature. Let $\theta(x)$ be the wafer temperature, $K$ its conductivity, $d$ its thickness, and $G$ the heat transfer coefficient summed over both faces. In a steady state, the heat brought to a strip by conduction along the wafer balances the heat it gives to the bath:

$$Kd\,\frac{d^2\theta}{dx^2}=G\,(\theta-\theta_{\text{bath}}).$$

For a bath pattern $\theta_{\text{bath}}=a\cos(2\pi x/\lambda)$, try $\theta=b\cos(2\pi x/\lambda)$. Two derivatives give a factor $-(2\pi/\lambda)^2$, so $-Kd(2\pi/\lambda)^2b=G(b-a)$, and

$$\frac ba=\frac{1}{1+(2\pi\ell/\lambda)^2},\qquad \ell=\sqrt{\frac{Kd}{G}}.$$

With rough values $K=120$ W/(m K) and $G=2\times1000$ W/(m² K), and the full wafer thickness of 520 µm, $\ell=5.6$ mm. If the bath temperature follows half a cosine wave from one edge of a 100 mm wafer to the other, then $\lambda=200$ mm, and 97 percent of the difference survives. A pattern with a wavelength of 10 mm is reduced to 7.5 percent. Etched cavities conduct less than the full wafer, so the smoothing is overstated here. For short wavelengths the surviving part can be considerably larger if much of the face is etched.

The 14 µm is therefore mainly a difference between distant membranes. If the temperature rises linearly across the wafer, with the same gradient inside a membrane, a single membrane 2 mm wide varies by $13.96\times2/100=0.28$ µm from side to side. This indicates a size only: a thinned region conducts less than its surroundings, so the gradient inside it can be steeper, and reaction heat can make its centre warmer than its edge.

### What the estimate leaves out

**Reaction heat.** The reaction releases a heat flux $q=R\,\Delta H/V_m$, with $\Delta H$ the heat per mole and $V_m$ the molar volume of silicon. A rough 400 kJ/mol gives 553 W/m² if the whole face is etched. The wafer is then warmer than the bath by $q/G=553/2000=0.28$ K. The common part of this rise belongs to the calibrated rate. If uneven stirring makes $G$ vary by ±10 percent across the wafer, however, the rise varies by about 20 percent, or 0.054 K after conduction, and the thickness by 1.5 µm. A thermometer in the bath does not register this contribution.

**Supply of reactant.** Let the reactant concentration at the silicon surface be a fraction $s$ of its bulk value. For a first-order reaction the rate is $R=R_s s$, and diffusion supplies $R=R_L(1-s)$, where $R_L$ is the rate at which supply alone would set the limit. Eliminating $s=R/R_s$ gives

$$\frac1R=\frac1{R_s}+\frac1{R_L}.$$

Differentiating and multiplying by $-R$ gives $d\ln R=(R/R_s)\,d\ln R_s+(R/R_L)\,d\ln R_L$. With $f=R/R_L$, and hence $R/R_s=1-f$, the effective activation energy is

$$E_{\text{eff}}=(1-f)\,E+f\,E_L,$$

where $E_L$ is the activation energy of the supply. For hydroxide diffusing through a stagnant cavity 500 µm deep, with a rough diffusivity of $3\times10^{-9}$ m²/s, a concentration of 7 mol/L and two hydroxide ions used per silicon atom, $R_L=15$ µm/min and $f=0.066$. With a rough $E_L=0.2$ eV, $E_{\text{eff}}=0.574$ eV, which lowers the 14 µm by 0.6 µm. This applies the final cavity depth to the whole etch and takes the reaction as first order, so it indicates a size and no more. If 0.6 eV was itself measured under such conditions, the correction is already contained in it.

**Composition.** In a rough fourth-order dependence of the rate on water concentration, a relative difference of 0.1 percent between two sites changes the depth by $500\times4\times0.001=2$ µm if the hydroxide concentration is the same at both. In practice less water means more hydroxide, and if the rate rises with hydroxide concentration, this offsets part of the change. A slow loss of water that is the same everywhere changes the stopping time but not the spread to this order.

**Incoming wafer.** In a timed etch, a variation of the starting thickness passes unchanged into the membrane. A rough 2 µm across a wafer is thus another 2 µm in the result.

### Beside a real etch

The conditions chosen, concentrated potassium hydroxide at 80 °C removing roughly 1 µm/min with an activation energy near 0.6 eV, are realistic for this process. The 14 µm also rests on the assumption that the temperature difference persists for the whole etch. If stirring or movement of the wafer lowers the average difference, the 14 µm falls in proportion. With 0.1 K as the average, for example, it would be 2.8 µm, comparable with the contributions of composition and incoming thickness sized above. Below that level, better temperature control still reduces the spread, but those contributions make up a growing share of what remains.

An etch stop, such as a buried oxide layer, changes the problem more deeply. The membrane thickness is then set by the position of the layer, and the faster sites wait there while the slower ones catch up. The relation $dh=-D\,dR/R$ no longer applies, provided the layer withstands the extra time. That time is about 2.8 percent of the etch, or 14 min out of 500 for a 0.5 K difference. Without such a stop, under the conditions assumed here, each micrometre of spread allotted to temperature permits a time-averaged difference of only about 0.04 K, and variations of composition and incoming thickness add their own share.

The numerical output lists the main values used here.

## Calculated quantities

```
activation energy: 0.60 eV
bath temperature: 353.15 K
removed depth: 500 um
nominal residual thickness: 20 um
temperature difference: 0.50 K
rough etch rate: 1.00 um/min
etch time: 500.0 min
E/(kT): 19.72 (no unit)
rate sensitivity alpha: 5.583 percent per K
relative rate change, linear: 2.791 percent
amplification D/h: 25.0 (no unit)
thickness change, linear: 13.96 um
linear change / nominal thickness: 69.8 percent
second-order term: 0.175 um
thickness, site 0.5 K warmer: 5.87 um
thickness, site 0.5 K colder: 33.78 um
thickness, site 0.25 K warmer: 12.98 um
thickness, site 0.25 K colder: 26.94 um
spread for +-0.25 K: 13.96 um
spread for +-0.5 K: 27.92 um
linear change at 60 C: 15.68 um
linear change at 90 C: 13.20 um
linear change at 80 C for E = 0.55 eV: 12.79 um
linear change at 80 C for E = 0.65 eV: 15.12 um
difference allowed for 1 um: 0.0358 K
difference that etches through: 0.704 K
mean of fluctuating difference: 0.509 K
change with fluctuation and drift: 14.44 um
change if sites exchanged halfway: 0.175 um
wafer width: 100 mm
membrane width: 2 mm
variation inside one membrane: 0.28 um
rough silicon conductivity: 120 W/(m K)
rough heat transfer per face: 1000 W/(m2 K)
thermal smoothing length: 5.59 mm
surviving part, 200 mm wavelength: 97.0 percent
surviving part, 10 mm wavelength: 7.5 percent
rough reaction heat: 400 kJ/mol
reaction heat flux: 553 W/m2
common temperature rise: 0.276 K
spread from +-10 percent uneven cooling: 0.054 K
thickness change from uneven cooling: 1.51 um
rough hydroxide diffusivity: 3.0 1e-9 m2/s
rough hydroxide concentration: 7.0 mol/L
rough activation energy of supply: 0.20 eV
supply-limited rate, stagnant cavity: 15.2 um/min
rate / supply limit f: 0.066 (no unit)
effective activation energy: 0.574 eV
reduction of change by supply: 0.61 um
assumed water difference: 0.1 percent
thickness change from water difference: 2.00 um
rough incoming thickness variation: 2.0 um
```
